\section*{The asymmetric catenary carrier profile in a PiN diode}

\section{A lopsided profile from a symmetric base}

A model of a 4H-SiC PiN diode has a uniform base 100~$\mu$m wide and carries 20~A/cm$^2$. Its carrier density is $4.96\times10^{16}$~cm$^{-3}$ at the anode edge and $7.20\times10^{15}$~cm$^{-3}$ at the cathode edge. The minimum lies 22.6~$\mu$m from the centre, towards the cathode. Neither the lifetime nor the mobilities vary across the base. What, then, tells the carriers left from right?

Let the base fill $-d\le x\le d$, with the p$^+$ emitter (anode) at $-d$ and the n$^+$ emitter (cathode) at $d$. The current density $J>0$ flows along $+x$. I assume a steady state in one dimension and high injection: the electron and hole densities far exceed the doping, so neutrality makes both equal to $n(x)$. Mobilities are constant, carriers are non-degenerate, and recombination proceeds at the rate $n/\tau$ with uniform $\tau$.

The algebra uses atomic units, with elementary charge 1 and temperature $T$ measured as an energy. The Einstein relation is then $D=\mu T$. For engineering units, divide every current density in these formulas by $e$ and replace $T$ by $kT/e$.

\section{First case: equal mobilities}

Let both carriers have mobility $\mu$ and diffusion coefficient $D$. Drift carries charge along the field $E$ for both species. Diffusion moves both down the density gradient, but electrons carry negative charge, so the diffusion terms differ in sign:
\begin{equation}
J_n=\mu nE+Dn',\qquad J_p=\mu nE-Dn'.
\end{equation}
Recombination removes electrons and holes at the same rate. With the charge signs included, steady continuity reads
\begin{equation}
J_n'=\frac n\tau,\qquad J_p'=-\frac n\tau .
\label{cont}
\end{equation}
The sum $J=J_n+J_p$ is therefore constant. The unknown field drops out of the difference, $J_n-J_p=2Dn'$. Differentiating this and using (\ref{cont}) gives
\begin{equation}
2Dn''=\frac{2n}\tau,\qquad n''=\frac n{L^2},\qquad L=\sqrt{D\tau}.
\end{equation}

An ideal emitter passes one carrier type and blocks the other. The p$^+$ side accepts no electrons and the n$^+$ side accepts no holes:
\begin{equation}
J_n(-d)=0,\qquad J_p(d)=0.
\label{ideal}
\end{equation}
Hence $J_n-J_p$ equals $-J$ at the anode and $+J$ at the cathode, and the edge slopes are $n'(\mp d)=\mp J/(2D)$. They are equal and opposite, so the solution is even, $n=C\cosh(x/L)$. The slope at $d$ fixes $C$:
\begin{equation}
\frac CL\sinh\frac dL=\frac J{2D}
\quad\Rightarrow\quad
n=\frac{J\tau}{2L}\,\frac{\cosh(x/L)}{\sinh(d/L)},
\label{sym}
\end{equation}
where $L/D=\tau/L$ was used. This is a catenary with its minimum at the centre.

For a thin base, $d\ll L$, we have $\cosh(x/L)\to1$ and $\sinh(d/L)\to d/L$. Then $n\to J\tau/(2d)$, which is flat. That is the expected balance: the current supplies $J$ pairs per unit area and time, and a uniform density $n$ over width $2d$ consumes $2dn/\tau$.

\section{Generalization: unequal mobilities}

Now let $D_n=\mu_nT$ and $D_p=\mu_pT$ differ:
\begin{equation}
J_n=\mu_nnE+D_nn',\qquad J_p=\mu_pnE-D_pn'.
\label{transport}
\end{equation}
Subtracting the currents no longer removes the field. Dividing each by its mobility first does:
\begin{equation}
\frac{J_n}{\mu_n}-\frac{J_p}{\mu_p}
=(nE+Tn')-(nE-Tn')=2Tn'.
\label{diff}
\end{equation}
Differentiate and insert (\ref{cont}):
\begin{equation}
2Tn''=\frac n\tau\left(\frac1{\mu_n}+\frac1{\mu_p}\right).
\end{equation}
Dividing by $2T$ turns the bracket into $\frac12(1/D_n+1/D_p)$, so
\begin{equation}
n''=\frac n{L^2},\qquad L=\sqrt{D_a\tau},\qquad
D_a=\frac{2D_nD_p}{D_n+D_p}.
\label{bulk}
\end{equation}
This equation does not change under $x\to-x$. Within this model the bulk has no preferred side, so the asymmetry must enter at the edges.

There, (\ref{ideal}) and (\ref{diff}) give
\begin{equation}
n'(-d)=-\frac J{2D_p},\qquad n'(d)=\frac J{2D_n}.
\label{slopes}
\end{equation}
At the anode all the current is carried by holes. The field must hold the electrons still against their diffusion, and the slope is set by the hole mobility. At the cathode the roles are exchanged. The slope magnitudes have the ratio $b=\mu_n/\mu_p$, and the less mobile carrier needs the steeper gradient.

Write $\delta=d/L$ and $n=C\cosh(x/L)+A\sinh(x/L)$. The slopes at the two edges are
\begin{equation}
n'(\pm d)=\frac{A\cosh\delta\pm C\sinh\delta}{L}.
\end{equation}
Half their difference isolates $C$, and half their sum isolates $A$:
\begin{align}
\frac{C\sinh\delta}{L}&=\frac J4\left(\frac1{D_n}+\frac1{D_p}\right)=\frac J{2D_a},\\
\frac{A\cosh\delta}{L}&=\frac J4\left(\frac1{D_n}-\frac1{D_p}\right)
=-\frac J4\,\frac{D_n-D_p}{D_nD_p}=-\frac{BJ}{2D_a},
\end{align}
with
\begin{equation}
B=\frac{\mu_n-\mu_p}{\mu_n+\mu_p}=\frac{b-1}{b+1}.
\end{equation}
The last equality in the second line holds because $D_n-D_p=B(D_n+D_p)$ and $(D_n+D_p)/(D_nD_p)=2/D_a$. Since $L/D_a=\tau/L$,
\begin{equation}
n(x)=\frac{J\tau}{2L}\left[\frac{\cosh(x/L)}{\sinh\delta}
-B\,\frac{\sinh(x/L)}{\cosh\delta}\right].
\label{profile}
\end{equation}
For $b=1$ we have $B=0$, and (\ref{sym}) returns. Exchanging the mobilities reverses $B$ and mirrors the profile.

\section{The minimum}

The coefficients satisfy $-A/C=B\tanh\delta$, whose magnitude is below 1 for finite positive mobilities. Therefore $n\ge(C-|A|)\cosh(x/L)>0$, and by (\ref{bulk}) $n''>0$ throughout the base. A zero of $n'$ is then the unique minimum. Setting $C\sinh(x/L)+A\cosh(x/L)=0$ gives
\begin{equation}
\tanh\frac{x_m}L=B\tanh\delta,\qquad
x_m=L\,\mathrm{artanh}(B\tanh\delta).
\label{xm}
\end{equation}
Because $|B|<1$ and $\tanh$ is increasing, $|x_m|<d$: the minimum lies inside the base. For $\mu_n>\mu_p$ it is displaced towards the cathode, the emitter that injects the more mobile carrier.

To find its depth, use $A=-C\tanh(x_m/L)$ in the profile:
\begin{equation}
n=\frac{C}{\cosh(x_m/L)}\left[\cosh\frac xL\cosh\frac{x_m}L-\sinh\frac xL\sinh\frac{x_m}L\right].
\end{equation}
The bracket is $\cosh[(x-x_m)/L]$, and $1/\cosh u=\sqrt{1-\tanh^2u}$. Thus
\begin{equation}
n=n_m\cosh\frac{x-x_m}L,\qquad
n_m=\frac{J\tau}{2L}\,\frac{\sqrt{1-B^2\tanh^2\delta}}{\sinh\delta}.
\label{shift}
\end{equation}
At fixed $L$, $J$ and $\tau$, unequal mobilities leave the curve a catenary of scale $L$, but slide it sideways and lower its minimum.

\subsection{The same result from counting charge}

Integrating $J_n'=n/\tau$ across the base gives $J=\int n\,dx/\tau$. The mean density is therefore $J\tau/(2d)$, whatever the mobilities. At the minimum $n'=0$, both currents are pure drift, and $J_n/J_p=b$. Hence $J_n(x_m)=Jb/(1+b)$. Since $J_n$ starts from zero at the anode, this is also the recombination between the anode and $x_m$. A fraction $b/(1+b)$ of the stored charge lies on that side.

This condition locates the minimum again. Integrating (\ref{shift}) on each side gives charges proportional to $\sinh(\delta+\xi)$ and $\sinh(\delta-\xi)$, with $\xi=x_m/L$. Their ratio must be $b$:
\begin{equation}
\sinh(\delta+\xi)=b\sinh(\delta-\xi).
\end{equation}
Expanding both sides and collecting terms,
\begin{equation}
(1+b)\cosh\delta\sinh\xi=(b-1)\sinh\delta\cosh\xi,
\end{equation}
which is (\ref{xm}). The more mobile electrons carry most of the current at the minimum, so most of the recombination must already have occurred on the anode side.

\section{Two limits}

\paragraph{Thin base.} For $\delta\ll1$, use $\tanh\delta\simeq\delta-\delta^3/3$ and $\mathrm{artanh}\,y\simeq y+y^3/3$:
\begin{equation}
x_m\simeq Bd\left[1-\frac{(1-B^2)\delta^2}{3}\right].
\end{equation}
The position becomes independent of the lifetime. With the example's mobilities and $\tau=200~\mu$s, $\delta=0.157$ and $Bd=39.11~\mu$m. The correction is 0.3\% and the numerical minimum is at 38.98~$\mu$m. This case tests the algebra, not a device. At the same 20~A/cm$^2$ its mean density would be $2.5\times10^{18}$~cm$^{-3}$, where radiative and Auger recombination could not be ignored.

\paragraph{Thick base.} For $\delta\gg1$, $\tanh\delta\to1$. Since $1+B=2b/(b+1)$ and $1-B=2/(b+1)$,
\begin{equation}
x_m\to L\,\mathrm{artanh}B=\frac L2\ln\frac{1+B}{1-B}=\frac L2\ln b.
\end{equation}
The displacement no longer depends on the width. The leading correction to $\tanh\delta$ is $-2e^{-2\delta}$, and the slope of $\mathrm{artanh}$ at $B$ is $1/(1-B^2)$. Given $\delta\gg1$, the correction to $x_m/L$ is thus small if also $2|B|e^{-2\delta}\ll1-B^2$, which is more demanding when the mobilities are very unequal. For $\tau=0.2~\mu$s, $\delta=4.97$, and limit and numerical solution both give 10.58~$\mu$m. Here the density sets a second restriction: (\ref{shift}) gives $n_m\approx1.1\times10^{14}$~cm$^{-3}$, below a donor density of $3\times10^{14}$~cm$^{-3}$. High injection would fail in the middle of such a base.

\section{The numbers of the example}

The inputs are $2d=100~\mu$m, $\mu_n=900$ and $\mu_p=110$~cm$^2$/Vs, $\tau=1~\mu$s, $J=20$~A/cm$^2$ and 300~K. With $kT=0.02585$~eV, $D_n=23.27$ and $D_p=2.844$~cm$^2$/s, so
\begin{equation}
D_a=\frac{2(23.27)(2.844)}{23.27+2.844}=5.068~\mathrm{cm^2/s}.
\end{equation}
The slower carrier dominates: $D_a$ is less than twice $D_p$. Then $L=\sqrt{5.068\times10^{-6}}$~cm $=22.51~\mu$m, $\delta=2.221$, $\tanh\delta=0.9767$ and $B=790/1010=0.7822$. The minimum follows:
\begin{equation}
x_m=22.51\;\mathrm{artanh}(0.7640)~\mu\mathrm m=22.64~\mu\mathrm m,
\end{equation}
or $2.264\times10^5$~\AA. It lies 27.4~$\mu$m from the cathode. The thick-base formula would give 23.7~$\mu$m, about 4.5\% more, while $Bd=39.1~\mu$m is far off. This base is nearer the thick limit.

The density prefactor $J\tau/(2eL)$ is $2.772\times10^{16}$~cm$^{-3}$, and $\sinh\delta=4.554$. Hence
\begin{equation}
n_m=\frac{2.772\times10^{16}}{4.554}\sqrt{1-0.7640^2}
=3.93\times10^{15}~\mathrm{cm^{-3}},
\end{equation}
or $3.93\times10^{-9}$~\AA$^{-3}$. The square root is 0.645. At fixed $L$, $J$ and $\tau$, the asymmetry therefore lowers the minimum by 35\% from the central value $6.09\times10^{15}$~cm$^{-3}$.

At the edges (\ref{profile}) becomes
\begin{equation}
n(\mp d)=\frac{J\tau}{2L}\left(\coth\delta\pm B\tanh\delta\right).
\end{equation}
The brackets are $1.024+0.764$ at the anode and $1.024-0.764$ at the cathode, which gives the two densities quoted at the start. The subtraction in the second makes the cathode edge much sparser than the anode edge. The mean is $1.25\times10^{16}$~cm$^{-3}$, and 89\% of the charge lies on the anode side of the minimum.

As a test, the separate current equations (\ref{transport}) and (\ref{cont}) were solved numerically with the edge conditions (\ref{ideal}), without the reduction to (\ref{bulk}). Five cases shared the example's $d$, $J$ and temperature: the example, the two lifetimes above, equal mobilities of 500~cm$^2$/Vs, and $\mu_n=200$, $\mu_p=800$~cm$^2$/Vs, the last two with $\tau=1~\mu$s. The largest density difference, relative to the local closed-form value, was $1.3\times10^{-10}$. With the faster holes the minimum moved to $-18.4~\mu$m, on the anode side, as the sign of $B$ requires.

\section{Field, voltage and electron--hole drag}

Adding the currents (\ref{transport}) and solving for the field gives
\begin{equation}
E=\frac{J}{(\mu_n+\mu_p)n}-BT\,\frac{n'}n .
\end{equation}
Integration yields the base voltage
\begin{equation}
V=\frac J{\mu_n+\mu_p}\int_{-d}^{d}\frac{dx}n
+BT\ln\frac{n(-d)}{n(d)} .
\end{equation}
The second term is $0.7822\times0.02585\times\ln(49.57/7.204)=0.039$~V. The numerical total is 0.215~V, leaving 0.176~V for the resistive term. Junction and contact voltages are not included.

Electrons and holes drift in opposite directions and scatter off each other. Let this drag be described by a mobility $\mu_d$. At $n=p$ the forces on the two species are equal and opposite, and both oppose the current:
\begin{equation}
\frac{J_n}{\mu_n}=nE+Tn'-\frac J{\mu_d},\qquad
\frac{J_p}{\mu_p}=nE-Tn'-\frac J{\mu_d}.
\end{equation}
The drag cancels in the difference, so (\ref{diff}) and the whole profile survive. In the sum it does not cancel, and the field rises by $J/(\mu_dn)$. For a trial value $\mu_d=2000$~cm$^2$/Vs the extra voltage is $0.176\times1010/2000=0.089$~V. The numerical solution gives 0.304~V in total, in agreement. Drag of this trial strength thus changes the voltage appreciably without moving the minimum. The value is only illustrative: a real drag mobility depends on density and may be much larger here, which would make the extra voltage much smaller. Scattering that lowers $\mu_n$ and $\mu_p$ themselves can move the minimum, through $B$ and $L$.

\section{Where the ideal emitter fails}

Suppose a fraction $\lambda_a$ of $J$ is carried by electrons into the anode, and a fraction $\lambda_c$ by holes into the cathode. Inserting these currents in (\ref{diff}) changes the slope magnitudes to
\begin{equation}
s_a=\frac{J}{2D_p}\left[1-\lambda_a\left(1+\frac1b\right)\right],\quad
s_c=\frac{J}{2D_n}\left[1-\lambda_c(1+b)\right].
\end{equation}
The bulk solution is unchanged, so the earlier sum and difference give
\begin{equation}
\tanh\frac{x_m}L=\frac{s_a-s_c}{s_a+s_c}\tanh\delta .
\end{equation}
This holds while $s_a$ and $s_c$ are both positive, that is, for $\lambda_a<b/(1+b)$ and $\lambda_c<1/(1+b)$. If either bound is exceeded, the density has no minimum inside the base. Within these bounds, anode leakage reduces $s_a$ and moves the minimum towards the anode, which in the example means back towards the centre. Cathode leakage reduces $s_c$ and moves it towards the cathode, with the leakage fraction magnified by $1+b$.

For emitter recombination the leakage current is $ehn^2$ at the edge. A rough coefficient $h=10^{-14}$~cm$^4$/s and the ideal edge densities give $\lambda_a=0.197$ and $\lambda_c=0.004$. The slope ratio falls from 8.2 to about 6.6, which puts $x_m$ near 20.5~$\mu$m. This overstates the shift, because leakage also lowers the edge density that drives it. The self-consistent solution gives 21.2~$\mu$m and a minimum density of $3.5\times10^{15}$~cm$^{-3}$, 10\% below the ideal value. These numbers belong to the chosen $h$, which is uncertain by an order of magnitude. For an anode layer of width $W$, $h\approx D_n/(Wp)$ with $p$ the free-hole density, and aluminium in 4H-SiC is only partly ionized at 300~K. For $W=1~\mu$m this estimate runs from a few $10^{-15}$~cm$^4$/s at $10^{20}$~cm$^{-3}$ of Al to about $10^{-13}$~cm$^4$/s at $10^{19}$~cm$^{-3}$. With $10^{-13}$~cm$^4$/s at the anode only, leakage takes 46\% of $J$ and the minimum moves to 15.3~$\mu$m.

\section{Beside a real diode}

The width, mobilities and lifetime are rough typical values for 4H-SiC diodes of the 10~kV class; 20~A/cm$^2$ is a modest current density for them. Of the neglected effects solved for singly, emitter recombination with $h=10^{-14}$~cm$^4$/s moves the minimum most, by $-1.4~\mu$m; halving $h$ or doubling the doping would put the donors first. Donors at $3\times10^{14}$~cm$^{-3}$ move it by $+1.0~\mu$m, and radiative plus Auger recombination with rough coefficients by $-0.4~\mu$m. Together they leave it at 22.2~$\mu$m, close to the ideal 22.6~$\mu$m, but this partly reflects opposite shifts and holds only for this $h$: with $10^{-13}$~cm$^4$/s at the anode the combined minimum lies at 17.2~$\mu$m. The minimum hole density shows no such compensation: it falls by 19\%, to $3.2\times10^{15}$~cm$^{-3}$.

The ideal-emitter assumption worsens with current. In the ideal profile $n\propto J$, so the first estimate of $\lambda_a$ also grows as $J$. At 100~A/cm$^2$, with all else fixed, it would be close to 1, and the ideal profile could not be used near the anode.

Material parameters matter as well. Lowering $\mu_n$ alone by 17\% moves the minimum to 20.5~$\mu$m. This shows the sensitivity, not a correction for a particular device: in 4H-SiC electrons are more mobile along the $c$ axis than across it, so for current along that axis a basal-plane value of $\mu_n$ would have to be raised, which moves the minimum towards the cathode. At 450~K, with assumed scalings $\mu\propto T^{-2.2}$ and $\tau\propto T^{1.5}$, it lies at 23.8~$\mu$m and its density doubles to $7.8\times10^{15}$~cm$^{-3}$. The ratio $b$ is then unchanged, so the shift in position comes through $L$. Its sign rests on the equal exponents: with $\mu_n\propto T^{-2.7}$ and $\mu_p\propto T^{-2.1}$ the minimum would lie at 21.2~$\mu$m instead.

Neutrality, non-degeneracy and the neglect of avalanche and tunnelling are safe for these numbers. The space charge implied by the varying field is at most about $10^{-5}$ of $n$ inside the base, though not in the junction layers outside it. The degeneracy correction at the anode edge is about $10^{-3}$. The peak forward field, 33~V/cm, is tiny beside a rough breakdown field of 2~MV/cm, so avalanche and tunnelling play no part in this forward-biased base. The numerical output lists these values, and the program contains their inputs.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough typical 4H-SiC values)
temperature = 300 K; base width 2d = 100 um
mu_n = 900, mu_p = 110 cm2/Vs; b = 8.182
lifetime = 1.0 us; J = 20 A/cm2
IDEAL MODEL
kT = 0.02585 eV
Dn = 23.267, Dp = 2.844, Da = 5.068 cm2/s
L = 22.51 um; d/L = 2.2210; B = 0.7822
tanh(d/L) = 0.9767
prefactor J tau/(2qL) = 2.772e+16 cm-3
x_min = 22.64 um = 2.264e+05 angstrom
distance of minimum from cathode = 27.36 um
n_min = 3.928e+15 cm-3 = 3.928e-09 angstrom-3
n at anode edge = 4.957e+16 cm-3
n at centre = 6.088e+15 cm-3
n at cathode edge = 7.204e+15 cm-3
mean n = 1.248e+16 cm-3
charge share on anode side of minimum = 0.8911
edge slope ratio, numerical = 8.182
LIMITS (same mobilities, other lifetimes)
thin: lifetime = 200.0 us, d/L = 0.157
  x_min numerical = 38.98 um, limit = 39.11 um
thick: lifetime = 0.2 us, d/L = 4.966
  x_min numerical = 10.58 um, limit = 10.58 um
fast holes (200, 800 cm2/Vs): x_min = -18.37 um
AGREEMENT, worst of five cases
relative profile error = 1.3e-10
position error / d = 7.7e-12
NEGLECTED EFFECTS (rough coefficients)
donors = 3.0e+14 cm-3; n_min/donors = 13.1
emitter coefficient h = 1.0e-14 cm4/s
first estimate of anode leakage / J = 0.197
radiative = 1.5e-12 cm3/s; Auger = 7.0e-31 cm6/s
doping: x_min = 23.65 um, hole minimum = 3.681e+15 cm-3
emitters: x_min = 21.24 um, hole minimum = 3.525e+15 cm-3
radiative+Auger: x_min = 22.22 um, hole minimum = 3.808e+15 cm-3
these together: x_min = 22.16 um, hole minimum = 3.197e+15 cm-3
base voltage = 0.2151 V; with drag mobility 2000 cm2/Vs = 0.3040 V
largest |p-n|/n from space charge = 1.1e-05
degeneracy correction at anode edge = 1.0e-03
peak field = 32.7 V/cm; / rough breakdown field 2 MV/cm = 1.6e-05
mu_n lowered by 17 % (anisotropy): x_min = 20.53 um
at 450 K (mu ~ T^-2.2, tau ~ T^1.5): L = 23.92 um
  x_min = 23.75 um, n_min = 7.845e+15 cm-3
\end{verbatim}
